# Magnetic and kinetic balance in Dirac calculations of 1s magnetizability, part 2

We compare two small-component bases for the magnetizability $\xi=-2E_2$ of a hydrogen-like 1s state, with $E=E_0+BE_1+B^2E_2$. Hartree atomic units are used, the electron charge is $-1$, and the rest energy is subtracted. The field $B$ is along $z$, with $\boldsymbol\pi=\mathbf p+\mathbf A$, $\mathbf A=B\boldsymbol{\mathcal A}$, $\boldsymbol{\mathcal A}=\tfrac12\hat{\mathbf z}\times\mathbf r$.

**(a)** The exact relation $\psi^S=\frac{c}{2c^2+E-V}\,\boldsymbol\sigma\cdot\boldsymbol\pi\,\psi^L$ suggests, for $|E-V|\ll2c^2$, restricted magnetic balance (RMB): $\phi_\mu=\frac1{2c}\boldsymbol\sigma\cdot\boldsymbol\pi\chi_\mu$. Restricted kinetic balance (RKB) has $\mathbf p$ for $\boldsymbol\pi$. The coefficients are $\mathbf a$ (large) and $\mathbf b$ (small). In RMB,
$$H=\begin{pmatrix}V&T\\T&W/4c^2-T\end{pmatrix},\qquad \Sigma=\begin{pmatrix}S&0\\0&T/2c^2\end{pmatrix},$$
with $S=\langle\chi|\chi\rangle$, $T=\tfrac12\langle\boldsymbol\sigma\cdot\boldsymbol\pi\chi|\boldsymbol\sigma\cdot\boldsymbol\pi\chi\rangle$, $W=\langle\boldsymbol\sigma\cdot\boldsymbol\pi\chi|V|\boldsymbol\sigma\cdot\boldsymbol\pi\chi\rangle$. Subscripts 0, 1, 2 on matrices give the order in $B$; $T_1=\langle\tfrac12(L_z+\sigma_z)\rangle$, $T_2=\langle\tfrac12\mathcal A^2\rangle$.

**(b)** With field-free eigenvectors $C_n=(\mathbf a_n,\mathbf b_n)$ and $v_n=C_n^\dagger(H_1-E_0\Sigma_1)C_0$,
$$E_2=\underbrace{C_0^\dagger(H_2-E_0\Sigma_2-E_1\Sigma_1)C_0}_{\text{dia}}\;-\sum_{n\ne0}\frac{|v_n|^2}{E_n-E_0}.$$

**(c)** In RMB,
$$v_n=\mathbf a_n^\dagger T_1\mathbf b+\mathbf b_n^\dagger\Big[T_1(\mathbf a-\mathbf b)+\frac{W_1\mathbf b}{4c^2}-\frac{E_0T_1\mathbf b}{2c^2}\Big].$$
For $c\to\infty$, RMB becomes the Ritz problem of the Pauli operator $\tfrac12(\boldsymbol\sigma\cdot\boldsymbol\pi)^2+V$, and dia becomes the Langevin term $\tfrac12\langle\psi^L|\mathcal A^2|\psi^L\rangle$.

**(d)** Completeness gives $\sum_n\mathbf b_n\mathbf b_n^\dagger=2c^2T_0^{-1}$. For $c\to\infty$, RKB keeps only the projection of $\boldsymbol\sigma\cdot\boldsymbol{\mathcal A}\psi^L$ on the span of the $\boldsymbol\sigma\cdot\mathbf p\chi_\mu$.

**(e)** With $U=-i\boldsymbol\sigma\cdot\hat{\mathbf r}$, $M=\sigma_z-\cos\theta\,\boldsymbol\sigma\cdot\hat{\mathbf r}$ and spin-angular functions $\Omega_\kappa$ ($\kappa=-1$ for s$_{1/2}$, $2$ for d$_{3/2}$),
$$\boldsymbol\sigma\cdot\boldsymbol\pi\,g\Omega_\kappa=U\Big[D_\kappa g-\frac{Br}{2}gM\Big]\Omega_\kappa,\qquad D_\kappa=\frac{d}{dr}+\frac{\kappa+1}{r},$$
$$M\Omega_s=\tfrac23\,\Omega_s+\tfrac{\sqrt2}3\,\Omega_d .$$
For s states the paramagnetic sum vanishes at $c\to\infty$. There RKB with uncontracted s Gaussians recovers $\tfrac23$ of the Langevin term; the rest needs $re^{-\zeta r^2}$ in the d channel. A d Gaussian supplies $w_\zeta=D_2(r^2e^{-\zeta r^2})=(5r-2\zeta r^3)e^{-\zeta r^2}$.

**(f)** The task is to find the d function $g$ whose RKB partner $D_2g$ is $re^{-\zeta r^2}$, and the scaling of the missing fraction with the smallest d exponent $\zeta_{\min}$.

**Solution.** The equation $g'+3g/r=re^{-\zeta r^2}$ is $(r^3g)'=r^4e^{-\zeta r^2}$. The regular solution, with the integration variable written as $rt$, is
$$g=r^{-3}\int_0^r r'^4e^{-\zeta r'^2}dr'=r^2\int_0^1t^4e^{-\zeta t^2r^2}dt .$$
For large $r$, $r^3g\to\tfrac12\Gamma(\tfrac52)\zeta^{-5/2}=\tfrac{3\sqrt\pi}8\zeta^{-5/2}$, which is 0.664670 for $\zeta=1$. The required function has an $r^{-3}$ tail, whereas bound states decay exponentially, and it is a superposition of d Gaussians with all exponents $\zeta t^2$ down to zero.

The identity $t^4w_{\zeta t^2}=r\,\partial_t\big(t^5e^{-\zeta t^2r^2}\big)$ follows by differentiation. Integrating from $t_0=(\zeta_{\min}/\zeta)^{1/2}$ to 1,
$$re^{-\zeta r^2}=\int_{t_0}^1t^4w_{\zeta t^2}\,dt+t_0^5\,re^{-\zeta_{\min}r^2}.$$
The integral contains only exponents within the range of the basis, and a fine even-tempered grid represents it well. The last term has squared norm $t_0^{10}$ times an integral proportional to $\zeta_{\min}^{-5/2}$, that is $t_0^{10}t_0^{-5}=t_0^5$ relative to the target. The basis captures a share of it that is independent of $\zeta_{\min}$, because rescaling $r$ maps an even-tempered set onto itself. The missing fraction therefore scales as $(\zeta_{\min}/\zeta)^{5/2}$ until the finite grid ratio sets a floor. With $\zeta=1$ and 40 d functions of ratio 1.5, projection in extended precision gives $2.4351\times10^{-4}$ at $\zeta_{\min}=0.08779$ and $3.2112\times10^{-5}$ at $0.03902$. The exponent is $\ln(24.351/3.2112)/\ln2.25=2.498$. The field-free energy of the s state does not depend on these d functions, so optimizing a basis for that energy does not supply them.

## (g) A basis-free reference for the Dirac 1s state

*For $V=-Z/r$ find $E_1$ and $E_2$ without a basis.*

**Solution.** Take $\psi^L=g\Omega_\kappa$ and $\psi^S=Uf\Omega_\kappa$. Because $\boldsymbol\sigma\cdot\boldsymbol\pi=U(D-BrM/2)$ is Hermitian, $\boldsymbol\sigma\cdot\boldsymbol\pi\,U=D^\dagger-BrM/2$, and integration by parts with measure $r^2dr$ gives $D_\kappa^\dagger=-d/dr+(\kappa-1)/r$. The field-free operator $h_\kappa$ has $V$ and $V-2c^2$ on the diagonal and $cD_\kappa^\dagger$, $cD_\kappa$ off it; the perturbation is $-\tfrac12crM$ in both off-diagonal places.

For $\kappa=-1$ try $g_0=r^{\gamma-1}e^{-Zr}$, $f_0=\eta g_0$, $E_0=c^2(\gamma-1)$. The lower equation reads $c(\gamma-1)/r-cZ-\eta Z/r-\eta c^2(1+\gamma)=0$. The constant terms give $\eta=-Z/[c(1+\gamma)]$ and the $1/r$ terms give $\gamma^2=1-\lambda^2$, $\lambda=Z/c$. The upper equation, $-Z/r+c^2(1-\gamma)+c\eta[Z-(\gamma+1)/r]=0$, then holds term by term. Hence $\eta^2=(1-\gamma)/(1+\gamma)$ and $1+\eta^2=2/(1+\gamma)$. The density $r^{2\gamma}e^{-2Zr}$ has $\langle r\rangle=(2\gamma+1)/2Z$ and $\langle r^2\rangle=(2\gamma+1)(2\gamma+2)/4Z^2$. Then
$$E_1=-\frac c2\cdot\frac23\cdot\frac{2\eta\langle r\rangle}{1+\eta^2}=\frac23\,\frac{Z}{1+\gamma}\,\frac{1+\gamma}2\,\frac{2\gamma+1}{2Z}=\frac{2\gamma+1}6 ,$$
which is $\tfrac12$ at $\gamma=1$.

In the channel $\kappa=-1$ the first-order equation is $(h_{-1}-E_0)(g_1,f_1)=\tfrac13cr(f_0,g_0)+E_1(g_0,f_0)$. Try $(g_1,f_1)=rg_0(u,v)$. Here $D_{-1}(rg_0)=(\gamma-Zr)g_0$ and $D_{-1}^\dagger(rg_0)=(Zr-\gamma-2)g_0$. The $r^0$ terms give $-Zu-c(\gamma+2)v=E_1$ and $c\gamma u-Zv=E_1\eta$. The $r^1$ term of the lower equation gives $Zu+c(1+\gamma)v=-\tfrac13$; that of the upper equation is the same relation multiplied by $-c\eta$, since $c(1-\gamma)=-\eta Z$ and $Z=-\eta c(1+\gamma)$. Adding this relation to the first,
$$cv=\tfrac13-E_1=\frac{1-2\gamma}6,\qquad Zu=-\tfrac13-\frac{(1+\gamma)(1-2\gamma)}6=\frac{(2\gamma+3)(\gamma-1)}6 .$$
The remaining equation, multiplied by $Z/c$, has the left side $\tfrac16(1-\gamma)[-\gamma(2\gamma+3)-(1+\gamma)(1-2\gamma)]=-\tfrac16(1-\gamma)(2\gamma+1)$, equal to the right side $E_1\eta Z/c=-E_1(1-\gamma)$. The ansatz is exact. From $E_2=\langle\psi_0|H_1-E_1|\psi_1\rangle$,
$$E_2^{(-1)}=\frac{1+\gamma}2\Big[-\tfrac13(cv+c\eta u)\langle r^2\rangle-E_1(u+\eta v)\langle r\rangle\Big].$$
The combinations are $cv+c\eta u=cv-Zu/(1+\gamma)=(4-2\gamma-4\gamma^2)/[6(1+\gamma)]$ and $Z(u+\eta v)=Zu-(1-\gamma)cv=\tfrac23(\gamma-1)$. The first term of the bracket is $(2\gamma+1)(2\gamma^2+\gamma-2)/18Z^2$ and the second is $(2\gamma+1)(1+\gamma-2\gamma^2)/18Z^2$. Their sum is $(2\gamma+1)(2\gamma-1)/18Z^2$, so
$$E_2^{(-1)}=\frac{(\gamma+1)(4\gamma^2-1)}{36Z^2}.$$
At $\gamma=1$ this is $1/6Z^2$, two thirds of the Langevin value $\tfrac18\cdot\tfrac23\cdot3/Z^2=1/4Z^2$, in agreement with (e).

For $\kappa=2$ the source is $\mathbf s=\tfrac12cr\tfrac{\sqrt2}3(f_0,g_0)$ and $E_2^{(2)}=-\langle\mathbf s|(h_2-E_0)^{-1}|\mathbf s\rangle$. Let $\rho=Zr$, let $P_0\propto\rho^\gamma e^{-\rho}$ and $Q_0=\eta P_0$ be normalized in $\rho$, and write $(rg_1,rf_1)$ as $\tfrac{\sqrt2}{3}(p,q)/2Z^2$ in the same normalization. Dividing the two radial equations by $cZ$ and using $2c^2+E_0=c^2(1+\gamma)$,
$$p'=-\frac{2p}\rho+\Big(\frac\lambda\rho+\frac{1+\gamma}\lambda\Big)q+\rho P_0,\qquad q'=\frac{2q}\rho+\Big(\frac{1-\gamma}\lambda-\frac\lambda\rho\Big)p-\rho Q_0,$$
$$E_2^{(2)}=-\frac{2/9}{4\lambda Z^2}\int_0^\infty\rho\,(Q_0p+P_0q)\,d\rho .$$
These equations were solved numerically as a boundary-value problem in $\ln\rho$, with $p=0$ at both ends to exclude the irregular and the growing solution.

## (h) Hydrogen-like thorium

*Evaluate $E_2$ for Th⁸⁹⁺ with a point nucleus (chosen model, $Z=90$, $c=137.035999$) and compare the two schemes.*

**Solution.** Here $\lambda=0.656762$, $\lambda^4=0.1861$ and $\gamma=0.754098$. Then $E_0=-4617.7575\,E_h=-125655.6$ eV and $E_1=(2\cdot0.754098+1)/6=0.418033$. The closed form gives $E_2^{(-1)}=1.754098\,(4\cdot0.754098^2-1)/(36\cdot8100)=7.6676\times10^{-6}$, and the boundary-value problem gives $E_2^{(2)}=6.6323\times10^{-6}$. The total is $E_2=1.429992\times10^{-5}$ a.u., or $Z^2E_2=0.115829$, less than half the nonrelativistic $3.086420\times10^{-5}$.

The formula of (b) was evaluated by diagonalization with 32 s exponents $0.004Z^2\,2^k$, from 32.40 to $6.958\times10^{10}$ bohr⁻². With the same 32 exponents for d$_{3/2}$, both schemes give $E_0=-4617.7547\,E_h$ and $E_1=0.418033$, and $E_2$ splits as follows, in $10^{-5}$ a.u.:

| | dia | positive | negative | sum |
|---|---|---|---|---|
| RMB | 1.51538 | −0.14883 | 0.06345 | 1.43000 |
| RKB | 0 | −0.18124 | 1.61122 | 1.42998 |

The split into dia and para depends on the basis scheme, and only the sum is observable. Dropping the negative-energy states removes the whole diamagnetism in RKB. In RMB it is legitimate for light atoms, but here it loses $0.06345/1.43000\approx4$ % of $E_2$. As a check of (b), diagonalizing $H(B)$ with $\Sigma(B)$ at $B=0,\pm8$ a.u. in a 10s5d basis gives $1.436590\times10^{-5}$ against the formula value $1.436591\times10^{-5}$ for RMB, and $1.435608\times10^{-5}$ against $1.435610\times10^{-5}$ for RKB.

With $n_d$ d exponents $0.25Z^2\,2^{k-(n_d-1)/2}$ the errors relative to the reference are, in percent:

| $n_d$ | RMB | RKB |
|---|---|---|
| 0 | +0.0009 | −46.38 |
| 1 | +0.0113 | −19.02 |
| 2 | +0.0061 | −11.96 |
| 3 | +0.0070 | −5.70 |
| 4 | +0.0041 | −2.73 |
| 6 | +0.0020 | −0.48 |
| 8 | +0.0009 | −0.083 |

The s-only RKB value, $7.66762\times10^{-6}$, reproduces $E_2^{(-1)}$. About 0.0002 percentage points of each RMB entry is error of the s basis: with a finer s grid of ratio 1.8 the entries for $n_d=0$ and 1 become about +0.0007 and +0.0111.

The RMB column is far smaller than $\lambda^4=0.19$ suggests, and it is not monotonic. Both facts follow from the d-channel terms, which are all that s-only RMB lacks, since the dia term involves the s block alone. In the d rows $T_1^{ds}=0$, so $v_n=\mathbf b_n^\dagger\mathbf k/4c^2$ with $\mathbf k=W_1^{ds}\mathbf b$. To leading order the negative states give $\mathbf k^\dagger(2c^2T_0^{-1})\mathbf k/(16c^4\cdot2c^2)$, by the completeness relation of (d). The positive states have $\mathbf b_n\approx\mathbf a_n$ and sum to the Schrödinger resolvent. Together,
$$\Delta E_2^{d}\approx\frac1{16c^4}\,\mathbf k^\dagger\Big[T_0^{-1}-(T_0+V-E_0S)^{-1}\Big]\mathbf k .$$
With lengths scaling as $1/Z$, $W_1\sim pV\mathcal A\sim Z^2$ and $T_0\sim Z^2$, so each term is of order $Z^2/c^4=\lambda^4/Z^2$. The two terms differ only through $V-E_0=-Z/r+Z^2/2$, which changes sign at $r=2/Z$ and competes with the large centrifugal energy of $l=2$. This makes a small difference plausible; how small it is follows only from the numerical values. In an even-tempered basis scaled with $Z^2$, the positive and negative parts of $Z^2\Delta E_2^d$ are $-2.842\times10^{-8}$ and $+2.789\times10^{-8}$ for $Z=10$, and $-4.277\times10^{-7}$ and $+4.193\times10^{-7}$ for $Z=20$. Each part is itself only about $10^{-3}\lambda^4$ (for $Z=10$, $\lambda^4=2.84\times10^{-5}$), and the two cancel to about 2 %; at $Z=90$ the parts are $-8.72\times10^{-5}$ and $+8.64\times10^{-5}$, about $5\times10^{-4}\lambda^4$ each, and their sum is $-0.0007$ % of $Z^2E_2$, which together with the s-basis error makes up the s-only entry. The sum changes sign between $Z=100$ and $Z=115$, where it is $+0.007$ %, so the closeness of the cancellation at thorium is partly accidental. The apparent power of $Z/c$ is 3.91, close to the leading-order 4; the higher-order terms responsible for the difference are not analysed here. One or two d functions describe the two parts unequally and spoil the cancellation, and no bound holds for $E_2$, so $n_d=1$ can be, and here is, worse than $n_d=0$. The near cancellation is shown here only for the 1s state in a point-nucleus Coulomb field. The absence of a d-channel term of order $c^0$ in RMB is more general: it holds for s states in a spherical potential, whose nonrelativistic paramagnetic term vanishes by (e). For molecules, where $L_z$ in general does not commute with the potential, the positive-energy sum is of order $c^0$ and needs the same polarization functions in both schemes.

At a chosen field of 10 T, $B=10/235051.76=4.25438\times10^{-5}$ a.u. The linear shift is $0.418033\cdot4.25438\times10^{-5}\cdot27.211386=4.83947\times10^{-4}$ eV. The quadratic shift is $1.429992\times10^{-5}\,(4.25438\times10^{-5})^2\cdot27.211386=7.04299\times10^{-13}$ eV, of which s-only RKB recovers $3.77644\times10^{-13}$ eV, or 53.62 %. The magnetizability is $\xi=-2.859984\times10^{-5}$ a.u., and as a volume in the Gaussian convention ($\mu_0\xi/4\pi$ in SI terms) $\xi a_0^3/c^2=-2.859984\times10^{-5}\cdot0.529177^3/137.035999^2=-2.25682\times10^{-10}$ Å³. $E_2$ is far below the 0.25 a.u. of hydrogen mainly because the root-mean-square radius $\langle r^2\rangle^{1/2}$ is only 0.016480 bohr, or 0.008721 Å. The digits belong to the point-nucleus Dirac model without radiative corrections. A Gaussian nuclear charge of rms radius 5.785 fm raises $E_2$ by 0.4 % and $E_1$ by 0.06 %. The quadratic shift is the observable one only for a spin-zero nucleus such as ²³²Th; with a nuclear spin, the field mixes the hyperfine levels and adds a quadratic term of order $(E_1B)^2/\Delta E_{\rm hfs}$, several orders of magnitude larger at 10 T.

## (i) Where RMB does not help

*Does RMB remove the gauge-origin dependence, and can it be built on the vector potential of a point nuclear dipole?*

**Solution.** Moving the gauge origin adds a constant $\mathbf A_0$ to $\mathbf A$. Since $(\mathbf p+\mathbf A+\mathbf A_0)e^{-i\mathbf A_0\cdot\mathbf r}\psi=e^{-i\mathbf A_0\cdot\mathbf r}(\mathbf p+\mathbf A)\psi$, the exact solution acquires the phase $e^{-i\mathbf A_0\cdot\mathbf r}$ in both components. A finite field-free large basis is not closed under this multiplication, and RMB changes only the small basis, so the origin dependence stays as it is in the Pauli Ritz problem of (c). The atomic results above use the nucleus as origin. For molecules RMB is combined with London orbitals $e^{-i\mathbf A_\mu\cdot\mathbf r}\chi_\mu$, where $\mathbf A_\mu$ is $\mathbf A$ at the centre of $\chi_\mu$. The generating operator then yields $e^{-i\mathbf A_\mu\cdot\mathbf r}\,\boldsymbol\sigma\cdot(\mathbf p+\mathbf A-\mathbf A_\mu)\chi_\mu/2c$, which is independent of the origin apart from the phase.

For a point dipole $|\mathbf A|\sim r^{-2}$, and an s function gives $\langle A^2\rangle\sim\int r^{-4}r^2dr$, which diverges at the nucleus. The function $\boldsymbol\sigma\cdot\mathbf A\chi$ is not normalizable and $T_2$ does not exist. The condition $|E-V|\ll2c^2$ of (a) fails in the same region, where the true factor $c/(2c^2+E-V)$ vanishes like $r$. For a nuclear shielding, which is bilinear in the external field and the nuclear moment, this function is not needed: a bilinear term requires the first-order response to only one of the two perturbations, so the balance can be built on the external-field potential alone, with the nuclear potential entering only as an operator.

## Calculated quantities

```
M_ss = 0.666667, M_ds = 0.471405, <sin^2>_s = 0.666667
Z=1, c=3000, s: 0.02*3^k k<8, d: k<4; exact NR E2 = 0.25 au
  <A^2>/2B^2 = 0.250208 au, RMB dia = 0.250208 au
  projected = 0.250014 au, RKB negative sum = 0.250014 au
  RMB negative sum c=100: 4.9274e-10, c=200: 3.0804e-11 au, ratio 15.996
  RKB/RMB s only = 0.666667; 1s+1d exponent 0.3 = 0.904762 (19/21 = 0.904762)
tail r^3 g -> 0.664670 (a=1); 40 d, ratio 1.5
  missing: bmin=0.08779: 2.4351e-04; bmin=0.03902: 3.2112e-05; power 2.498
RMB Z^2*d-part (pos,neg) Z=10: -2.842e-08,2.789e-08; Z=20: -4.277e-07,4.193e-07
  powers of Z/c: 3.911, 3.910
Th89+: Z=90, c=137.035999, Z/c=0.656762, (Z/c)^4=0.1861, gamma=0.754098
Eh = 27.211386 eV, a0 = 0.529177 A, B unit = 235051.76 T
exact E0 = -4617.7575 Eh = -125655.6 eV, E1 = 0.418033 au
reference E2: kappa-1 7.667599e-06, kappa+2 6.632323e-06, total 1.429992e-05 au
Z^2 E2 = 0.115829; nonrelativistic E2 = 3.086420e-05 au
s exponents Z^2*0.004*2^k, k<32: 32.40 to 6.958e+10 bohr^-2
RMB 32s32d: E0=-4617.7547 Eh, E1=0.418033, E2=1.429995e-05 au
  dia 1.51538e-05, pos -1.48826e-06, neg 6.34458e-07 au
RKB 32s32d: E0=-4617.7547 Eh, E1=0.418033, E2=1.429978e-05 au
  dia 0.00000e+00, pos -1.81241e-06, neg 1.61122e-05 au
nd (d exps 0.25 Z^2 2^(k-(nd-1)/2)): E2 RMB, E2 RKB [au]; errors [%]
  0: 1.43001e-05 7.66762e-06  +0.0009 -46.3800
  1: 1.43015e-05 1.15806e-05  +0.0113 -19.0163
  2: 1.43008e-05 1.25893e-05  +0.0061 -11.9622
  3: 1.43009e-05 1.34842e-05  +0.0070 -5.7047
  4: 1.43005e-05 1.39095e-05  +0.0041 -2.7300
  6: 1.43002e-05 1.42306e-05  +0.0020 -0.4847
  8: 1.43001e-05 1.42880e-05  +0.0009 -0.0834
RMB 10s5d, B=+-8 au: finite field 1.436590e-05, formula 1.436591e-05 au
RKB 10s5d, B=+-8 au: finite field 1.435608e-05, formula 1.435610e-05 au
B = 10 T = 4.25438e-05 au: E1 B = 4.83947e-04 eV, E2 B^2 = 7.04299e-13 eV
  s-only RKB limit E2s B^2 = 3.77644e-13 eV (53.62 % of total)
xi = -2.859984e-05 au; alpha^2 a0^3 xi = -2.25682e-10 A^3
rms radius = 0.016480 bohr = 0.008721 A
```
